# Implicit diffusion through a bending plate with force and moment balance: a numerical check

```python
# Solute diffusion through a free elastic plate that bends under its own
# swelling stress.  Result under test: a backward-Euler step that solves the
# site fraction x together with its two moments A and B keeps force and moment
# balanced, and reproduces these results for a small step in the entry gas,
# at constant temperature and with both faces in equilibrium with their gas:
#   exit flux just after the step / steady flux = 2q/K (free), -q/K (held flat)
#   time lag = h^2/(6 D K0) (free), (h^2/D)(1/(4 K0) - 1/(12 K)) (held flat)
# Symbols: zeta = z/h from -1/2 (entry) to 1/2 (exit); tau = D t/h^2;
#   A = mean of x; B = 12 * integral of zeta*x; beta = linear swelling per x;
#   M = E/(1-nu); stress = M*beta*(A + B*zeta - x);
#   mu/RT = ln(x/(1-x)) - a*x - chi*(A + B*zeta - x);
#   chi = 2 beta^2 M/(N R T), N = moles of metal atoms per volume;
#   X = x(1-x); q = chi*X; K0 = 1 - a*X; K = K0 + q.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, fsolve

# ---- rough typical parameters: hydrogen in a palladium foil (SI) ----
T = 473.0
h = 100e-6
radius = 4e-3
E_young, nu = 120e9, 0.39
beta = 0.063
molar_volume = 8.9e-6
D = 1.0e-9
attraction_eV = 0.19
x_base, x_entry = 0.020, 0.025

RT = sc.R * T
N = 1 / molar_volume
M = E_young / (1 - nu)
a = attraction_eV * sc.e / (sc.k * T)
chi = 2 * beta**2 * M / (N * RT)
X0 = x_base * (1 - x_base)
q, K0 = chi * X0, 1 - a * X0
K = K0 + q
t_unit = h**2 / D


def mu_free(x):
    """Stress-free chemical potential over RT."""
    return np.log(x / (1 - x)) - a * x


def make_grid(n):
    """Nodes crowded at both faces, volumes, and the two moment rows."""
    z = -0.5 * np.cos(np.linspace(0, np.pi, n + 1))
    d = np.diff(z)
    w = np.zeros(n + 1)
    w[:-1] += d / 2
    w[1:] += d / 2
    return z, d, w, np.vstack([w, w * z / np.sum(w * z * z)])


def implicit_step(x_old, dt, mu_in, mu_out, grid, bend, lagged):
    """One backward-Euler step; returns x, moments, exit flux, iterations."""
    z, d, w, P = grid
    x, m = x_old.copy(), P @ x_old
    for iteration in range(1, 21):
        mu = mu_free(x) + chi * (x - m[0] - bend * m[1] * z)
        g = 1 / (x * (1 - x)) - a + chi
        xm = 0.5 * (x[1:] + x[:-1])
        Xf, slope = xm * (1 - xm), 1 - 2 * xm
        dmu = np.diff(mu) / d
        F = -Xf * dmu
        F_left = -0.5 * slope * dmu + Xf * g[:-1] / d
        F_right = -0.5 * slope * dmu - Xf * g[1:] / d
        F_B = Xf * chi * bend
        res = w * (x - x_old) / dt
        res[1:-1] += F[1:] - F[:-1]
        res[0], res[-1] = mu[0] - mu_in, mu[-1] - mu_out
        band = np.zeros((3, x.size))
        band[1] = w / dt
        band[1, 1:-1] += F_left[1:] - F_right[:-1]
        band[0, 2:] = F_right[1:]
        band[2, :-2] = -F_left[:-1]
        band[1, 0], band[1, -1] = g[0], g[-1]
        rhs = np.zeros((x.size, 3))
        rhs[:, 0] = res
        rhs[[0, -1], 1] = -chi
        rhs[1:-1, 2] = F_B[1:] - F_B[:-1]
        rhs[[0, -1], 2] = -chi * bend * z[[0, -1]]
        sol = solve_banded((1, 1), band, rhs)
        if lagged:
            dm = np.zeros(2)
        else:
            dm = np.linalg.solve(np.eye(2) + P @ sol[:, 1:],
                                 -(m - P @ x) - P @ sol[:, 0])
        dx = -sol[:, 0] - sol[:, 1:] @ dm
        x, m = x + dx, m + dm
        if np.max(np.abs(dx)) < 1e-12:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    # exit flux from the balance of the half volume at the exit face
    mu = mu_free(x) + chi * (x - m[0] - bend * m[1] * z)
    xm = 0.5 * (x[-1] + x[-2])
    flux = -xm * (1 - xm) * (mu[-1] - mu[-2]) / d[-1]
    flux -= w[-1] * (x[-1] - x_old[-1]) / dt
    return x, m, flux, iteration


def march(x_in, times, grid, bend=1.0, lagged=False):
    """March from uniform x_base after the entry gas is stepped to x_in."""
    x = np.full(grid[0].size, x_base)
    profiles, moments, fluxes, most = [], [], [], 0
    for dt in np.diff(times):
        x, m, f, it = implicit_step(x, dt, mu_free(x_in), mu_free(x_base),
                                    grid, bend, lagged)
        profiles.append(x)
        moments.append(m)
        fluxes.append(f)
        most = max(most, it)
    return np.array(profiles), np.array(moments), np.array(fluxes), most


grid = make_grid(160)
z, d, w, P = grid

# ---- test: stress term of mu from a three-dimensional elastic energy ----
lame = E_young * nu / ((1 + nu) * (1 - 2 * nu))
shear = E_young / (2 * (1 + nu))
zc, dc, wc, Pc = make_grid(24)


def elastic_energy(x):
    """Energy per area and h, minimised over stretch, bend and thickness."""
    basis = np.column_stack([np.ones_like(zc), zc])
    root = np.sqrt(wc)
    c = np.linalg.lstsq(basis * root[:, None], beta * x * root, rcond=None)[0]
    e = basis @ c - beta * x
    ez = -2 * lame * e / (lame + 2 * shear)
    return np.sum(wc * (0.5 * lame * (2 * e + ez)**2
                        + shear * (2 * e**2 + ez**2)))


x_try = 0.02 + 0.01 * np.exp(-5 * (zc + 0.5)) + 0.004 * np.sin(7 * zc)
numeric = np.empty_like(x_try)
for i in range(x_try.size):
    bump = np.zeros_like(x_try)
    bump[i] = 1e-3
    numeric[i] = (elastic_energy(x_try + bump)
                  - elastic_energy(x_try - bump)) / (2e-3 * wc[i] * N * RT)
A_try, B_try = Pc @ x_try
formula = -chi * (A_try + B_try * zc - x_try)
energy_error = np.max(np.abs(numeric - formula)) / np.max(np.abs(formula))
assert energy_error < 1e-6

# ---- time levels: geometric growth passing through the reported times ----
marks = np.array([1e-6, 1e-4, 1e-3, 1e-2, 0.05, 0.2, 0.5, 3.0])
pieces = [np.array([0.0, marks[0]])]
for lo, hi in zip(marks[:-1], marks[1:]):
    count = int(np.ceil(np.log(hi / lo) / 0.0125))
    pieces.append(np.geomspace(lo, hi, count + 1)[1:])
times = np.concatenate(pieces)
steps = np.diff(times)
rows = [int(np.argmin(np.abs(times[1:] - m))) for m in marks[1:]]

# ---- test: small step against the Laplace-transformed linear problem ----
mp.mp.dps = 30


def flux_transform(s, bend):
    """Transform of exit flux over steady flux, linear problem."""
    k = mp.sqrt(s / K)
    th = mp.tanh(k / 2)
    even = 1 / (2 * s) / (K - q * 2 * th / k)
    lever = 12 * (1 / (th * k) - 2 / k**2)
    odd = -1 / (2 * s) / (K - bend * q * lever / 2)
    return -K * k * (even * th + odd / th) + bend * q * lever * odd


x_small = x_base * (1 + 1e-3)
drive_small = X0 * (mu_free(x_small) - mu_free(x_base))
lag_formula = {1: 1 / (6 * K0), 0: 1 / (4 * K0) - 1 / (12 * K)}
jump_formula = {1: 2 * q / K, 0: -q / K}
lag_small, worst_laplace, early_small = {}, 0.0, {}
for bend in (1, 0):
    _, _, f_lin, _ = march(x_small, times, grid, float(bend))
    for r in rows[:6]:
        exact = mp.invertlaplace(lambda s: flux_transform(s, bend),
                                 times[r + 1], method='talbot')
        worst_laplace = max(worst_laplace,
                            abs(f_lin[r] / drive_small - float(exact)))
    early_small[bend] = f_lin[rows[0]] / drive_small
    lag_small[bend] = np.sum(steps * (f_lin[-1] - f_lin)) / f_lin[-1]
    assert abs(lag_small[bend] / lag_formula[bend] - 1) < 5e-3
    s_big = mp.mpf(10)**12
    limit = float(s_big * flux_transform(s_big, bend))
    assert abs(limit / jump_formula[bend] - 1) < 1e-4
# first-order time error with 1.25 percent step growth sets this tolerance
# and leaves the tabulated flux ratios uncertain in the third decimal
assert worst_laplace < 0.01

# ---- the example, free and held flat ----
prof, mom, flux, newton_max = march(x_entry, times, grid)
prof_f, mom_f, flux_f, _ = march(x_entry, times, grid, 0.0)
stress = M * beta * (mom[:, :1] + mom[:, 1:] * z - prof)
stress_f = M * beta * (mom_f[:, :1] - prof_f)

# ---- test: force and moment balance, discrete and by spline quadrature ----
assert np.max(np.abs(stress @ w)) < 1.0
assert np.max(np.abs(stress @ (w * z))) < 1.0
fine = np.linspace(-0.5, 0.5, 4001)
balance_error = 0.0
for r in rows[1:5]:
    size = np.trapezoid(np.abs(CubicSpline(z, stress[r])(fine)), fine) \
        if hasattr(np, "trapezoid") else \
        np.trapz(np.abs(CubicSpline(z, stress[r])(fine)), fine)
    force = CubicSpline(z, stress[r]).integrate(-0.5, 0.5)
    moment = CubicSpline(z, stress[r] * z).integrate(-0.5, 0.5)
    balance_error = max(balance_error, abs(force) / size, abs(moment) / size)
assert balance_error < 5e-3

# ---- test: nonlinear steady state by shooting ----
mu_in, mu_out = mu_free(x_entry), mu_free(x_base)


def shoot(p):
    A, B, J = p
    start = brentq(lambda x: mu_free(x) + chi * (x - A + B / 2) - mu_in,
                   1e-5, 0.2)

    def rhs(s, y):
        X = y[0] * (1 - y[0])
        return [(-J + chi * X * B) / (1 - a * X + chi * X), y[0], s * y[0]]
    y = solve_ivp(rhs, (-0.5, 0.5), [start, 0, 0], rtol=1e-10,
                  atol=1e-13).y[:, -1]
    end = mu_free(y[0]) + chi * (y[0] - A - B / 2) - mu_out
    return [y[1] - A, 12 * y[2] - B, X0 * end]


guess = [(x_base + x_entry) / 2, x_base - x_entry, K0 * (x_entry - x_base)]
steady, _, flag, _ = fsolve(shoot, guess, full_output=True, xtol=1e-11)
assert np.max(np.abs(shoot(steady))) < 1e-9
marched = np.array([mom[-1, 0], mom[-1, 1], flux[-1]])
steady_error = np.max(np.abs(marched / steady - 1))
assert steady_error < 2e-4

# ---- test: order in time and space; unbalanced force of lagged moments ----


def bend_at_tenth(n_steps, n_cells):
    return march(x_entry, np.linspace(0, 0.1, n_steps + 1),
                 make_grid(n_cells))[1][-1, 1]


bt = [bend_at_tenth(k, 80) for k in (40, 80, 160)]
bs = [bend_at_tenth(40, k) for k in (20, 40, 80)]
time_ratio = (bt[0] - bt[1]) / (bt[1] - bt[2])
space_ratio = (bs[0] - bs[1]) / (bs[1] - bs[2])
assert 1.6 < time_ratio < 2.5
assert 3.2 < space_ratio < 4.8
coarse = np.linspace(0, 0.1, 21)
p_lag, m_lag, _, _ = march(x_entry, coarse, grid, lagged=True)
p_imp, m_imp, _, _ = march(x_entry, coarse, grid)
net_lag = M * beta * np.max(np.abs(m_lag[:, 0] - p_lag @ w))
net_imp = M * beta * np.max(np.abs(m_imp[:, 0] - p_imp @ w))
assert net_lag > 1e4 * net_imp

# ---- sizes of neglected effects, from rough typical inputs ----
# Surface resistance and heat are set against the whole foil and the whole
# driving force; their relative effect on the early exit flux is much larger.
C11, C12, C44 = 227e9, 176e9, 72e9
M100 = C11 + C12 - 2 * C12**2 / C11
M111 = 6 * C44 * (C11 + 2 * C12) / (C11 + 2 * C12 + 4 * C44)
jump_tex = [2 * q * m / M / (K0 + q * m / M) for m in (M100, M111)]
yield_rough = 200e6
peak = np.max(np.abs(stress))
curv = beta * np.abs(mom[:, 1]) / h
deflection = curv[-1] * radius**2 / 2
stretch = E_young * curv[-1]**2 * radius**2 / 16
p_base = 760 * sc.torr
p_ratio = np.exp(2 * (mu_in - mu_out))
gas_stress = 3 * (3 + nu) / 8 * p_base * (p_ratio - 1) * (radius / h)**2
sticking = 1e-3
mass_H2 = 2.016 * sc.atomic_mass
hits = p_base / np.sqrt(2 * np.pi * mass_H2 * sc.k * T)
surface = D * N * sc.N_A * X0 / h / (4 * sticking * hits)
heat = 1.0e4
warm = heat * (mom[-1, 0] - x_base) / (3 * sc.R)
warm_drive = heat * warm / (RT * T) / (mu_in - mu_out)
mobility = 2 * beta * peak / (N * RT)
flex_time = radius**2 / (h * np.sqrt(M / (12 * 12.0e3)))
x_limit = brentq(lambda x: np.log(x / (1 - x)) + a * (1 - 2 * x) / 2,
                 1e-4, 0.4)
lag_free = np.sum(steps * (flux[-1] - flux)) / flux[-1] * t_unit
lag_flat = np.sum(steps * (flux_f[-1] - flux_f)) / flux_f[-1] * t_unit

print(f"temperature {T:.0f} K; thickness {h*1e6:.0f} um; "
      f"disc radius {radius*1e3:.0f} mm")
print(f"Young modulus {E_young/1e9:.0f} GPa; Poisson ratio {nu:.2f}; "
      f"M {M/1e9:.1f} GPa")
print(f"swelling beta {beta:.3f}; metal molar volume "
      f"{molar_volume*1e6:.1f} cm3/mol; D {D*1e4:.1e} cm2/s")
print(f"attraction {attraction_eV:.2f} eV; a {a:.3f}; chi {chi:.3f}")
print(f"H/Pd base {x_base:.3f}, entry (stress-free) {x_entry:.3f}")
print(f"X0 {X0:.4f}; q {q:.4f}; K0 {K0:.4f}; K {K:.4f}")
print(f"time unit h^2/D {t_unit:.2f} s")
print(f"entry/base hydrogen pressure ratio {p_ratio:.3f}; rough base "
      f"{p_base/sc.torr:.0f} Torr; entry {p_base*p_ratio/sc.torr:.0f} Torr")
print(f"grid nodes {z.size}; time steps {steps.size}; "
      f"most Newton iterations {newton_max}")
print(f"energy-derivative test, relative error {energy_error:.1e}")
print(f"Laplace test, largest error / steady flux {worst_laplace:.4f}")
print(f"early jump formula / steady: free {jump_formula[1]:.4f}, "
      f"flat {jump_formula[0]:.4f}")
print(f"small-step run at tau=1e-4: free {early_small[1]:.4f}, "
      f"flat {early_small[0]:.4f}")
print(f"scaled time lag, free: run {lag_small[1]:.4f}, "
      f"formula {lag_formula[1]:.4f}")
print(f"scaled time lag, flat: run {lag_small[0]:.4f}, "
      f"formula {lag_formula[0]:.4f}")
print(f"spline balance error {balance_error:.1e}; "
      f"shooting relative error {steady_error:.1e}")
print(f"refinement ratios: time {time_ratio:.2f}, space {space_ratio:.2f}")
print(f"net mean stress, 20 coarse steps: lagged {net_lag/1e6:.2f} MPa, "
      f"implicit {net_imp/1e6:.1e} MPa")
print("t (s) | exit flux/steady free, flat | curvature (1/m) | "
      "free-foil stress entry, exit (MPa) | flat exit (MPa)")
for r in rows:
    print(f"{times[r+1]*t_unit:7.3f} | {flux[r]/flux[-1]:7.4f} "
          f"{flux_f[r]/flux_f[-1]:7.4f} | {curv[r]:6.3f} | "
          f"{stress[r,0]/1e6:7.2f} {stress[r,-1]/1e6:7.2f} | "
          f"{stress_f[r,-1]/1e6:6.2f}")
print(f"steady flux of H atoms: free {flux[-1]*D*N/h*1e-4:.3e}, "
      f"flat {flux_f[-1]*D*N/h*1e-4:.3e} mol/(cm2 s)")
print(f"example time lag: free {lag_free:.3f} s, flat {lag_flat:.3f} s")
print(f"steady bend radius {1e3/curv[-1]:.0f} mm; "
      f"centre deflection {deflection*1e6:.1f} um")
print(f"largest stress at computed times {peak/1e6:.1f} MPa; rough cold-worked yield "
      f"{yield_rough/1e6:.0f} MPa; ratio {peak/yield_rough:.2f}")
print(f"texture: M(100) {M100/1e9:.0f} GPa, M(111) {M111/1e9:.0f} GPa; "
      f"early jump {jump_tex[0]:.3f}, {jump_tex[1]:.3f}")
print(f"large-deflection membrane stress at disc centre {stretch/1e6:.2f} MPa")
print(f"small-deflection bending stress, simply supported edge, if gas pressures were not equalised "
      f"{gas_stress/1e6:.0f} MPa")
print(f"surface/bulk resistance at sticking {sticking:.0e}: {surface:.1e}")
print(f"adiabatic warming {warm:.2f} K; share of whole driving force "
      f"{warm_drive:.3f}")
print(f"stress change of ln(mobility), activation volume = solute volume: "
      f"{mobility:.4f}")
print(f"flexural response time {flex_time*1e3:.2f} ms")
print(f"phase limit of the model H/Pd {x_limit:.3f}")
print("success")
```

Output:

```
temperature 473 K; thickness 100 um; disc radius 4 mm
Young modulus 120 GPa; Poisson ratio 0.39; M 196.7 GPa
swelling beta 0.063; metal molar volume 8.9 cm3/mol; D 1.0e-05 cm2/s
attraction 0.19 eV; a 4.661; chi 3.534
H/Pd base 0.020, entry (stress-free) 0.025
X0 0.0196; q 0.0693; K0 0.9086; K 0.9779
time unit h^2/D 10.00 s
entry/base hydrogen pressure ratio 1.507; rough base 760 Torr; entry 1145 Torr
grid nodes 161; time steps 1198; most Newton iterations 5
energy-derivative test, relative error 1.5e-14
Laplace test, largest error / steady flux 0.0029
early jump formula / steady: free 0.1417, flat -0.0708
small-step run at tau=1e-4: free 0.1335, flat -0.0712
scaled time lag, free: run 0.1834, formula 0.1834
scaled time lag, flat: run 0.1899, formula 0.1899
spline balance error 4.3e-04; shooting relative error 2.9e-07
refinement ratios: time 2.03, space 4.03
net mean stress, 20 coarse steps: lagged 3.95 MPa, implicit 1.7e-13 MPa
t (s) | exit flux/steady free, flat | curvature (1/m) | free-foil stress entry, exit (MPa) | flat exit (MPa)
  0.001 |  0.1325 -0.0706 |  0.190 |  -54.25   -1.15 |   0.59
  0.010 |  0.1143 -0.0708 |  0.581 |  -49.48   -3.45 |   1.86
  0.100 |  0.0597 -0.0716 |  1.644 |  -35.92   -9.08 |   5.93
  0.500 |  0.0064 -0.0413 |  2.806 |  -18.04  -12.09 |  13.47
  2.000 |  0.6600  0.6598 |  3.141 |   -4.07   -3.99 |  24.57
  5.000 |  0.9758  0.9758 |  3.149 |   -0.40   -0.39 |  28.21
 30.000 |  1.0000  1.0000 |  3.150 |   -0.12   -0.12 |  28.49
steady flux of H atoms: free 5.042e-07, flat 5.042e-07 mol/(cm2 s)
example time lag: free 1.847 s, flat 1.911 s
steady bend radius 317 mm; centre deflection 25.2 um
largest stress at computed times 56.3 MPa; rough cold-worked yield 200 MPa; ratio 0.28
texture: M(100) 130 GPa, M(111) 288 GPa; early jump 0.096, 0.201
large-deflection membrane stress at disc centre 1.19 MPa
small-deflection bending stress, simply supported edge, if gas pressures were not equalised 104 MPa
surface/bulk resistance at sticking 1e-03: 3.8e-04
adiabatic warming 1.00 K; share of whole driving force 0.026
stress change of ln(mobility), activation volume = solute volume: 0.0161
flexural response time 0.14 ms
phase limit of the model H/Pd 0.193
success
```
